# Transfer and Scattering Matrices for Thick Magnetic Tunnel Barriers: a numerical check

```python
# Result under test: for tunneling through thick magnetic multilayers,
# scattering-matrix composition keeps the total transmission T accurate,
# as long as transmission by the slow spin path stays above rounding noise.
# A transfer-matrix product loses it: the subtractive formula with relative
# error ~ eps*exp(2*kappa*D) for equal decay, and inversion of the growing
# block with error growing as eps*exp(Gamma_fast - Gamma_slow) for
# noncollinear spin-split layers.
# Symbols: psi'' = K^2 psi, K a 2x2 spin matrix; forward wave exp(-K x) a,
# backward wave exp(K x) b; K = -i k in electrodes; energy E = 0.
# A slab is (mean potential eV, spin splitting eV, axis angle rad, width nm);
# an electrode has the first three entries only.
# Gamma = sum of decay constant times width; D = total barrier width.
import math
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 330
C = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 1/(eV nm^2)
EPS = np.finfo(float).eps
I2 = np.eye(2)
junction_conditions = []


def decay(height):
    """Decay constant in 1/nm; -i k when the wave propagates."""
    if height < 0:
        return -1j * math.sqrt(-C * height)
    return math.sqrt(C * height)


def spin_vectors(angle):
    c, s = math.cos(angle / 2), math.sin(angle / 2)
    return np.array([c, s]), np.array([-s, c])


def spin_matrix(function, slab):
    """Function of the local potential, as a matrix in the fixed spin basis."""
    mean, split, angle = slab[:3]
    low, high = spin_vectors(angle)
    return (function(mean - split / 2) * np.outer(low, low)
            + function(mean + split / 2) * np.outer(high, high))


def flux_sum(k_out, t, k_in):
    return float(np.trace(k_out @ t @ np.linalg.inv(k_in) @ t.conj().T).real)


def compose(first, second):
    """Scattering matrices as tuples (r, t, t_back, r_back)."""
    ra, ta, tba, rba = first
    rb, tb, tbb, rbb = second
    junction = I2 - rba @ rb
    junction_conditions.append(np.linalg.cond(junction))
    from_left = np.linalg.solve(junction, ta)
    from_right = np.linalg.solve(junction, rba @ tbb)
    return (ra + tba @ rb @ from_left, tb @ from_left,
            tba @ (tbb + rb @ from_right), rbb + tb @ from_right)


def scattering_step(K1, K2):
    total = K1 + K2
    r = np.linalg.solve(total, K1 - K2)
    return (r, 2 * np.linalg.solve(total, K1),
            2 * np.linalg.solve(total, K2), -r)


def scattering(left, slabs, right):
    K_now = spin_matrix(decay, left)
    zero = np.zeros((2, 2))
    result = (zero, I2, I2, zero)
    for slab in slabs:
        K_next = spin_matrix(decay, slab)
        result = compose(result, scattering_step(K_now, K_next))
        P = spin_matrix(lambda v: math.exp(-decay(v) * slab[3]), slab)
        result = compose(result, (zero, P, P, zero))
        K_now = K_next
    return compose(result, scattering_step(K_now, spin_matrix(decay, right)))


def transfer(left, slabs, right):
    """Total amplitude transfer matrix from left to right."""
    def step(K1, K2):
        X = np.linalg.solve(K2, K1)
        return np.block([[I2 + X, I2 - X], [I2 - X, I2 + X]]) / 2
    K_now = spin_matrix(decay, left)
    M = np.eye(4, dtype=complex)
    for slab in slabs:
        K_next = spin_matrix(decay, slab)
        M = step(K_now, K_next) @ M
        shrink = spin_matrix(lambda v: math.exp(-decay(v) * slab[3]), slab)
        grow = spin_matrix(lambda v: math.exp(decay(v) * slab[3]), slab)
        zero = np.zeros((2, 2))
        M = np.block([[shrink, zero], [zero, grow]]) @ M
        K_now = K_next
    return step(K_now, spin_matrix(decay, right)) @ M


def transmissions(left, slabs, right):
    """T from scattering composition, block inversion, and subtraction."""
    kL = 1j * spin_matrix(decay, left)
    kR = 1j * spin_matrix(decay, right)
    T_scatter = flux_sum(kR, scattering(left, slabs, right)[1], kL)
    M = transfer(left, slabs, right)
    try:
        t_back = np.linalg.inv(M[2:, 2:])
        t_sub = M[:2, :2] - M[:2, 2:] @ np.linalg.solve(M[2:, 2:], M[2:, :2])
    except np.linalg.LinAlgError:      # growing block rounded to singular
        return T_scatter, math.nan, math.nan
    return T_scatter, flux_sum(kL, t_back, kR), flux_sum(kR, t_sub, kL)


def reference(left, slabs, right):
    """High-precision propagation of psi and psi'; returns (T, t)."""
    def spin(function, slab):
        mean, split, angle = [mp.mpf(x) for x in slab[:3]]
        c, s = mp.cos(angle / 2), mp.sin(angle / 2)
        lo, hi = function(mean - split / 2), function(mean + split / 2)
        return mp.matrix([[lo * c * c + hi * s * s, (lo - hi) * c * s],
                          [(lo - hi) * c * s, lo * s * s + hi * c * c]])

    def join(a, b, c, d):
        return mp.matrix([[x[i, 0], x[i, 1], y[i, 0], y[i, 1]]
                          for x, y in ((a, b), (c, d)) for i in (0, 1)])
    c0 = mp.mpf(C)
    N = mp.eye(4)
    for slab in slabs:
        d = mp.mpf(slab[3])
        even = spin(lambda v: mp.cosh(mp.sqrt(c0 * v) * d), slab)
        odd = spin(lambda v: mp.sinh(mp.sqrt(c0 * v) * d)
                   / mp.sqrt(c0 * v), slab)
        slope = spin(lambda v: mp.sinh(mp.sqrt(c0 * v) * d)
                     * mp.sqrt(c0 * v), slab)
        N = join(even, odd, slope, even) * N
    kL = spin(lambda v: mp.sqrt(-c0 * v), left)
    kR = spin(lambda v: mp.sqrt(-c0 * v), right)
    i, one = mp.mpc(0, 1), mp.eye(2)
    W = N * join(one, one, i * kL, -i * kL)
    out = join(one, one, i * kR, i * kR)
    A = mp.matrix([[W[n, 2], W[n, 3], -out[n, 0], -out[n, 1]]
                   for n in range(4)])
    t = mp.matrix(2, 2)
    for s in (0, 1):
        x = mp.lu_solve(A, mp.matrix([-W[n, s] for n in range(4)]))
        t[0, s], t[1, s] = x[2], x[3]
    F = kR * t * mp.inverse(kL) * t.H
    return float(mp.re(F[0, 0] + F[1, 1])), t


def finite_difference(left, slabs, right, cells_per_slab):
    """T from the discretized Schroedinger equation (equal slab widths)."""
    n = cells_per_slab * len(slabs)
    h = slabs[0][3] / cells_per_slab
    KL, KR = spin_matrix(decay, left), spin_matrix(decay, right)
    A = np.zeros((2 * n + 2, 2 * n + 2), complex)
    for cell in range(n):
        W = spin_matrix(lambda v: C * v, slabs[cell // cells_per_slab])
        p, q = slice(2 * cell, 2 * cell + 2), slice(2 * cell + 2, 2 * cell + 4)
        A[p, p] += I2 / h + h * W / 2
        A[q, q] += I2 / h + h * W / 2
        A[p, q] -= I2 / h
        A[q, p] -= I2 / h
    A[:2, :2] += KL
    A[-2:, -2:] += KR
    source = np.zeros((2 * n + 2, 2), complex)
    source[:2] = 2 * KL
    t = np.linalg.solve(A, source)[-2:]
    return flux_sum(1j * KR, t, 1j * KL)


def relative_error(value, exact):
    return abs(value / exact - 1)


def growth_rate(widths, errors):
    """Slope of ln(error) against width between rounding and saturation."""
    pairs = [(w, math.log(e)) for w, e in zip(widths, errors)
             if 1e-13 < e < 1e-2]
    assert len(pairs) >= 10
    return np.polyfit(*np.array(pairs).T, 1)[0]


def stack(D, angles=(30, 70, 40)):
    means = (1.25, 1.5, 1.25)
    return [(u, 2.0, math.radians(a), D / 3) for u, a in zip(means, angles)]


electrode = (-2.0, 2.0, 0.0)
reversed_electrode = (-2.0, 2.0, math.pi)

# Physics check by finite differences, with removal of the h^2 error
thin = stack(1.5)
coarse = finite_difference(electrode, thin, electrode, 100)
fine = finite_difference(electrode, thin, electrode, 200)
T_fd = (4 * fine - coarse) / 3
T_thin = transmissions(electrode, thin, electrode)[0]
assert relative_error(T_fd, T_thin) < 1e-4

# Flux conservation for two incoming spin channels
k_el = 1j * spin_matrix(decay, electrode)
R_thin = flux_sum(k_el, scattering(electrode, thin, electrode)[0], k_el)
assert abs(R_thin + T_thin - 2) < 1e-12

# Main comparison
print("inputs: electrode mean, splitting =", electrode[:2], "eV")
print("barrier means =", [s[0] for s in thin], "eV; splitting =",
      thin[0][1], "eV")
print("barrier axes =", [round(math.degrees(s[2])) for s in thin], "deg")
print(f"2m/hbar^2 = {C:.5f} 1/(eV nm^2); eps = {EPS:.3e}")
print(f"electrode k majority, minority = {k_el[0, 0].real:.4f}, "
      f"{k_el[1, 1].real:.4f} 1/nm")
slow = [decay(s[0] - s[1] / 2) for s in thin]
fast = [decay(s[0] + s[1] / 2) for s in thin]
for number in range(3):
    print(f"layer {number + 1}: slow, fast decay = {slow[number]:.4f}, "
          f"{fast[number]:.4f} 1/nm")
print(f"finite-difference T at 1.5 nm = {T_fd:.7e}; scattering {T_thin:.7e}")
print(f"reflection + transmission at 1.5 nm = {R_thin + T_thin:.12f}")

for D in (1.5, 3.0, 6.0, 9.0, 12.0):
    slabs = stack(D)
    parallel = transmissions(electrode, slabs, electrode)
    anti = transmissions(electrode, slabs, reversed_electrode)
    T_p, t_exact = reference(electrode, slabs, electrode)
    T_ap = reference(electrode, slabs, reversed_electrode)[0]
    errors = [relative_error(T, T_p) for T in parallel]
    ratios = [p / a - 1 for p, a in zip(parallel, anti)]
    assert errors[0] < 1e-11 and relative_error(anti[0], T_ap) < 1e-11
    print(f"D = {D:.1f} nm: reference T_P = {T_p:.6e}, T_AP = {T_ap:.6e}")
    print("  T_P scatter, inverse, subtract = "
          + ", ".join(f"{T:.3e}" for T in parallel))
    print("  relative errors = " + ", ".join(f"{e:.1e}" for e in errors))
    print(f"  (T_P-T_AP)/T_AP: reference {T_p / T_ap - 1:.6f}; "
          + ", ".join(f"{x:.4g}" for x in ratios))
assert not errors[1] < 0.5 and not errors[2] < 0.5
thick_ratio = ratios[0]

# The composed matrix t does not keep its smaller singular value
t_scatter = scattering(electrode, slabs, electrode)[1]
singular = np.linalg.svd(t_scatter, compute_uv=False)
determinant = t_exact[0, 0] * t_exact[1, 1] - t_exact[0, 1] * t_exact[1, 0]
small_exact = float(abs(determinant)) / singular[0]
assert relative_error(singular[1], small_exact) > 0.5
print(f"12 nm singular-value ratio of t: reference "
      f"{small_exact / singular[0]:.2e}, scattering "
      f"{singular[1] / singular[0]:.2e}")

# Magnetoresistance in the thick limit from the last interface alone
K_last = spin_matrix(decay, slabs[-1])
slow_spin = spin_vectors(slabs[-1][2])[0]
fluxes = []
for right in (electrode, reversed_electrode):
    K_right = spin_matrix(decay, right)
    v = scattering_step(K_last, K_right)[1] @ slow_spin
    fluxes.append((v.conj() @ (1j * K_right) @ v).real)
interface_ratio = fluxes[0] / fluxes[1] - 1
assert abs(interface_ratio - thick_ratio) < 1e-5
print(f"thick-limit ratio from last interface = {interface_ratio:.6f}")

# Decay of T at large thickness, and a very thick barrier
T12, T15 = [reference(electrode, stack(D), electrode)[0] for D in (12., 15.)]
decay_rate = math.log(T12 / T15) / 3
assert relative_error(decay_rate, 2 * np.mean(slow)) < 1e-5
print(f"decay rate of T = {decay_rate:.6f} 1/nm; twice mean slow decay = "
      f"{2 * np.mean(slow):.6f} 1/nm")
T40 = reference(electrode, stack(40.0), electrode)[0]
T40_scatter = flux_sum(k_el, scattering(electrode, stack(40.0),
                                        electrode)[1], k_el)
assert relative_error(T40_scatter, T40) < 1e-11
print(f"40 nm: T = {T40_scatter:.6e}, relative error = "
      f"{relative_error(T40_scatter, T40):.1e}")

# Error growth of block inversion for coupled, unequally decaying spins
widths = np.arange(1.0, 8.01, 0.2)
errors = []
for D in widths:
    T = transmissions(electrode, stack(D), electrode)[1]
    errors.append(relative_error(T, reference(electrode, stack(D),
                                              electrode)[0]))
rate = growth_rate(widths, errors)
contrast = np.mean(fast) - np.mean(slow)
assert relative_error(rate, contrast) < 0.2   # rounding errors scatter
print(f"inverse error growth: fitted {rate:.2f}, predicted "
      f"{contrast:.2f} 1/nm")
print(f"inverse breakdown estimate = {-math.log(EPS) / contrast:.2f} nm")

# Error growth of subtraction when both spins decay equally
turned = (-2.0, 2.0, math.radians(60))
widths = np.arange(0.3, 4.01, 0.1)
errors = []
for D in widths:
    slabs = [(1.0, 0.0, 0.0, D / 3)] * 3
    T = transmissions(electrode, slabs, turned)[2]
    errors.append(relative_error(T, reference(electrode, slabs, turned)[0]))
rate = growth_rate(widths, errors)
assert relative_error(rate, 2 * decay(1.0)) < 0.2   # rounding errors scatter
print(f"subtraction error growth (1 eV, equal decay): fitted {rate:.2f}, "
      f"predicted {2 * decay(1.0):.2f} 1/nm")
print(f"subtraction breakdown estimate = "
      f"{-math.log(EPS) / (2 * decay(1.0)):.2f} nm")

# Controls at 12 nm: with all axes along the fixed spin basis, or with
# equal decay, inversion of the growing block remains accurate
controls = (("collinear", stack(12.0, (0, 0, 0)), electrode),
            ("equal-decay", [(1.0, 0.0, 0.0, 4.0)] * 3, turned))
for name, slabs, right in controls:
    T = transmissions(electrode, slabs, right)
    exact = reference(electrode, slabs, right)[0]
    assert relative_error(T[1], exact) < 1e-11
    assert not relative_error(T[2], exact) < 0.5
    print(f"12 nm {name}: inverse error {relative_error(T[1], exact):.1e}, "
          f"subtraction error {relative_error(T[2], exact):.1e}")

assert max(junction_conditions) < 10
print(f"largest junction condition number = {max(junction_conditions):.3f}")
print("no test failed")
```

It prints:

```
inputs: electrode mean, splitting = (-2.0, 2.0) eV
barrier means = [1.25, 1.5, 1.25] eV; splitting = 2.0 eV
barrier axes = [30, 70, 40] deg
2m/hbar^2 = 26.24684 1/(eV nm^2); eps = 2.220e-16
electrode k majority, minority = 8.8736, 5.1232 1/nm
layer 1: slow, fast decay = 2.5616, 7.6848 1/nm
layer 2: slow, fast decay = 3.6226, 8.1004 1/nm
layer 3: slow, fast decay = 2.5616, 7.6848 1/nm
finite-difference T at 1.5 nm = 1.5017551e-04; scattering 1.5017551e-04
reflection + transmission at 1.5 nm = 2.000000000000
D = 1.5 nm: reference T_P = 1.501755e-04, T_AP = 2.024297e-04
  T_P scatter, inverse, subtract = 1.502e-04, 1.502e-04, 1.502e-04
  relative errors = 1.3e-15, 2.8e-14, 4.1e-11
  (T_P-T_AP)/T_AP: reference -0.258135; -0.2581, -0.2581, -0.2581
D = 3.0 nm: reference T_P = 2.208474e-08, T_AP = 3.010363e-08
  T_P scatter, inverse, subtract = 2.208e-08, 2.208e-08, 2.210e-08
  relative errors = 0.0e+00, 1.5e-11, 8.9e-04
  (T_P-T_AP)/T_AP: reference -0.266376; -0.2664, -0.2664, -0.2635
D = 6.0 nm: reference T_P = 5.552204e-16, T_AP = 7.575654e-16
  T_P scatter, inverse, subtract = 5.552e-16, 5.552e-16, 3.744e+08
  relative errors = 4.4e-16, 1.8e-05, 6.7e+23
  (T_P-T_AP)/T_AP: reference -0.267099; -0.2671, -0.2671, -0.4369
D = 9.0 nm: reference T_P = 1.405857e-23, T_AP = 1.918221e-23
  T_P scatter, inverse, subtract = 1.406e-23, 1.670e-27, 3.485e+29
  relative errors = 2.1e-15, 1.0e+00, 2.5e+52
  (T_P-T_AP)/T_AP: reference -0.267103; -0.2671, 0.9312, 8.978
D = 12.0 nm: reference T_P = 3.559928e-31, T_AP = 4.857341e-31
  T_P scatter, inverse, subtract = 3.560e-31, 2.829e-47, 1.398e+50
  relative errors = 1.0e-15, 1.0e+00, 3.9e+80
  (T_P-T_AP)/T_AP: reference -0.267103; -0.2671, 8.088, 13.57
12 nm singular-value ratio of t: reference 5.52e-26, scattering 3.60e-17
thick-limit ratio from last interface = -0.267103
decay rate of T = 5.830529 1/nm; twice mean slow decay = 5.830529 1/nm
40 nm: T = 4.474837e-102, relative error = 7.5e-15
inverse error growth: fitted 4.69, predicted 4.91 1/nm
inverse breakdown estimate = 7.34 nm
subtraction error growth (1 eV, equal decay): fitted 9.64, predicted 10.25 1/nm
subtraction breakdown estimate = 3.52 nm
12 nm collinear: inverse error 2.4e-15, subtraction error 2.7e+80
12 nm equal-decay: inverse error 6.3e-15, subtraction error 2.4e+74
largest junction condition number = 1.054
no test failed
```
